**Interband tunnelling in a uniform field: transmission, generation rate and junction current**

The program tests the two-band transmission $T=T_0e^{-\varepsilon/\bar E}$ and the junction current $J=(qm/2\pi^2\hbar^3)\,\bar E\,T_0\,D$. Here $\varepsilon$ is the transverse energy, $\bar E$ the width of the transverse filter, $T_0$ the transmission at zero transverse momentum, $m$ the band-edge mass and $D$ the energy overlap weighted by occupations and contact cut-off. It asserts that evolution of the full spin-dependent Hamiltonian in $k$ space reproduces the transmission within 1%, and that a sum over discrete transverse momenta reproduces the generation rate. Scattering solutions on a long ramp confirm the unit prefactor within 1%, while the ratio of the first-order probability to the exact one, extrapolated to weak field, is 1.0967 against $\pi^2/9=1.0966$. The current computed from scattering states is asserted to agree with the formula within 5% for a 10 eV overlap; the output shows ratios of 1.017 there and 1.177 for the 1 eV example. For the GaN-like parameters the output gives a barrier exponent of 22.6 and a current density of 0.017 A/cm². It also sizes the effects of depleted contacts, a heavy hole mass and a smaller gap.

## Check in Python

```python
# Result under test: interband tunnelling in a uniform field, two-band model.
#   T(eps) = T0 exp(-eps/Ebar),  T0 = exp(-pi Eg^2/(4 hv F)),  Ebar = hv F/(pi Eg)
#   J = q m/(2 pi^2 hbar^3) * Ebar * T0 * D
#   D = integral over the band overlap of (f_v - f_c)(1 - exp(-eps_max/Ebar))
# Symbols: Eg gap (eV); m band-edge mass of both bands; hv = hbar*sqrt(Eg/2m)
# (eV nm); F force (eV/nm); eps = hbar^2 k_perp^2/2m (eV); W band overlap (eV);
# E energy above the n-side conduction edge (eV).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import expit

q = sc.e
hbar_eV = sc.hbar / q                       # eV s
Eg, mass, F, W, temp = 3.4, 0.2, 0.5, 1.0, 300.0
fermi_n, fermi_p = 0.1, 0.1                 # Fermi levels above Ec (n), above Ev (p)
h2m = sc.hbar**2 / (mass * sc.m_e * q) * 1e18    # hbar^2/m in eV nm^2
hv = np.sqrt(Eg * h2m / 2)
kT = sc.k * temp / q
J_unit = q / (2 * np.pi**2 * hbar_eV * h2m) * 1e14   # A/cm^2 per eV^2


def barrier_exponent(force):
    return np.pi * Eg**2 / (4 * hv * force)


def transverse_energy(force):
    return hv * force / (np.pi * Eg)


def eps_max(E, overlap):
    Es = np.minimum(E, overlap - E)
    return Es + Es**2 / Eg


def energy_grid(overlap, n):
    t, w = np.polynomial.legendre.leggauss(n)
    theta = np.pi * (t + 1) / 2
    return (overlap * (1 - np.cos(theta)) / 2,
            overlap * np.sin(theta) / 2 * w * np.pi / 2)


def occupation(E, overlap):
    return (expit((overlap + fermi_p - E) / kT) - expit((fermi_n - E) / kT))


def overlap_integral(overlap, force, full=False):
    E, w = energy_grid(overlap, 600)
    occ = 1.0 if full else occupation(E, overlap)
    cut = 1 - np.exp(-eps_max(E, overlap) / transverse_energy(force))
    return np.sum(w * occ * cut)


def kane_current(overlap, force):
    return (J_unit * transverse_energy(force) * np.exp(-barrier_exponent(force))
            * overlap_integral(overlap, force))


def ramp_transmission(E, eps, overlap, force, steps):
    """Scattering solution of the two-band equation: flat lead, ramp, flat lead."""
    half = np.sqrt(Eg**2 / 4 + Eg * eps)
    e_right = E + Eg / 2
    e_left = -(overlap - E + Eg / 2)
    h = (Eg + overlap) / force / steps
    rho_r = np.sqrt((e_right - half) / (e_right + half))
    rho_l = np.sqrt((e_left - half) / (e_left + half))
    a = np.ones_like(half) + 0j
    b = rho_r + 0j
    for n in range(steps - 1, -1, -1):      # from the outgoing wave backwards
        e = e_left + force * h * (n + 0.5)
        p, s = (e + half) / hv, (e - half) / hv
        k = np.sqrt(p * s + 1e-18j)
        c, d = np.cos(k * h), 1j * np.sin(k * h) / k
        a, b = c * a - d * p * b, c * b - d * s * a
    incident = (a + b / rho_l) / 2
    return rho_r / (rho_l * np.abs(incident)**2)


def scattering_current(overlap, force, n_energy, steps):
    E, wE = energy_grid(overlap, n_energy)
    t, w = np.polynomial.legendre.leggauss(20)
    top = np.minimum(eps_max(E, overlap), 14 * transverse_energy(force))
    eps = top[:, None] * (t + 1) / 2
    T = ramp_transmission(E[:, None], eps, overlap, force, steps)
    inner = np.sum(T * w, axis=1) * top / 2
    return J_unit * np.sum(wE * occupation(E, overlap) * inner)


S0, Ebar = barrier_exponent(F), transverse_energy(F)
T0 = np.exp(-S0)

# --- Test: Hamiltonian with spin; band-edge mass; evolution in k space
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
alpha = [np.kron(sx, s) for s in (sx, sy, sz)]
beta = np.kron(sz, np.eye(2))


def hamiltonian(kx, ky, kz):
    kx = np.asarray(kx, float)[..., None, None]
    return hv * (kx * alpha[0] + ky * alpha[1] + kz * alpha[2]) + beta * Eg / 2


k_small = 0.01
edge_rise = np.linalg.eigvalsh(hamiltonian(k_small, 0, 0))[-1] - Eg / 2
assert abs(edge_rise / (h2m * k_small**2 / 2) - 1) < 1e-3

F_strong, ky, kz = 4.0, 0.5, 0.7            # strong field: transition is easy to see
k_end = 30 * np.sqrt(F_strong / hv)
n_k = 12000
dk = 2 * k_end / n_k
k_mid = -k_end + dk * (np.arange(n_k) + 0.5)
val, vec = np.linalg.eigh(hamiltonian(k_mid, ky, kz))
step_ops = (vec * np.exp(-1j * val * dk / F_strong)[:, None, :]) @ \
    vec.conj().transpose(0, 2, 1)
state = np.linalg.eigh(hamiltonian(-k_end, ky, kz))[1][:, :2]
for op in step_ops:
    state = op @ state
conduction = np.linalg.eigh(hamiltonian(k_end, ky, kz))[1][:, 2:]
P_evolved = np.sum(np.abs(conduction.conj().T @ state)**2) / 2
eps_test = h2m * (ky**2 + kz**2) / 2
P_formula = np.exp(-barrier_exponent(F_strong)
                   - eps_test / transverse_energy(F_strong))
assert abs(P_evolved / P_formula - 1) < 0.01

# --- Test: generation rate as a sum over transverse momenta in a periodic box
side = 300.0
k_line = 2 * np.pi / side * np.arange(-125, 126)
eps_box = (h2m / 2 * (k_line[:, None]**2 + k_line[None, :]**2)).ravel()
half_box = np.sqrt(Eg**2 / 4 + Eg * eps_box)
action = np.zeros_like(eps_box)
n_angle = 32
for angle in -np.pi / 2 + np.pi * (np.arange(n_angle) + 0.5) / n_angle:
    x = half_box / F * np.sin(angle)
    kappa = np.sqrt(Eg**2 / 4 + Eg * eps_box - (F * x)**2) / hv
    action += 2 * kappa * half_box / F * np.cos(angle) * np.pi / n_angle
G_sum = 2 * F / (2 * np.pi * hbar_eV) * np.sum(np.exp(-action)) / side**2 * 1e21
m_r, Eg_J, force_SI = mass * sc.m_e / 2, Eg * q, F * q * 1e9
G_formula = (force_SI**2 * np.sqrt(m_r) /
             (2 * np.pi**3 * sc.hbar**2 * np.sqrt(Eg_J)) *
             np.exp(-np.pi * np.sqrt(m_r) * Eg_J**1.5 /
                    (2 * sc.hbar * force_SI))) * 1e-6
assert abs(G_sum / G_formula - 1) < 1e-6

# --- Test: exact transmission deep inside a long ramp has unit prefactor
eps_list = np.array([0.0, 1.0, 2.0]) * Ebar
T_ramp = ramp_transmission(8.0, eps_list, 16.0, F, 6000)
T_ratio = T_ramp / (T0 * np.exp(-eps_list / Ebar))
assert np.all(np.abs(T_ratio - 1) < 0.01)


# --- Test: first-order theory overshoots by pi^2/9 in the weak-field limit
def first_order_ratio(lam):
    """|first-order amplitude|^2 / exp(-pi*lam), on a shifted contour."""
    mp.mp.dps = 80
    lam, h, shift = mp.mpf(lam), mp.mpf(1) / 200, mp.mpc(0, mp.pi / 4)
    total = mp.mpc(0)
    for j in range(-400, 401):
        u = j * h + shift
        total += mp.exp(1j * lam * (u + mp.sinh(2 * u) / 2)) / (2 * mp.cosh(u))
    return float(abs(total * h)**2 * mp.exp(mp.pi * lam))


r_50, r_400 = first_order_ratio(50), first_order_ratio(400)
r_limit = (4 * r_400 - r_50) / 3            # removes the lam^(-2/3) correction
assert abs(r_limit / (np.pi**2 / 9) - 1) < 0.01
r_example = first_order_ratio(S0 / np.pi)

# --- Test: edge loss of the overlap integral when all states are available
D_full = overlap_integral(W, F, full=True)
assert abs(D_full - (W - 2 * Ebar)) < 0.003

# --- Test: whole junction current from scattering states
D = overlap_integral(W, F)
J = kane_current(W, F)
ratio_wide = scattering_current(10.0, F, 100, 3500) / kane_current(10.0, F)
ratio_example = scattering_current(W, F, 48, 1500) / J
assert abs(ratio_wide - 1) < 0.05           # edge effects fade as 1/W
assert 0.5 < ratio_example < 2.0            # edges change a factor, not the order

# --- Same layer, larger overlap: which factor raises the current?
length = (Eg + W) / F
W2 = 2.0
F2 = (Eg + W2) / length
J2 = kane_current(W2, F2)

# --- Size of neglected effects
doping, eps_r = 0.1, 9.0                    # nm^-3 (1e20 cm^-3), rough permittivity
tail = eps_r * sc.epsilon_0 / q * 1e-9 * F / doping
flat_field = (Eg + W - F * tail) / F
x = np.linspace(0, flat_field + 2 * tail, 6001)
field = F * np.clip(np.minimum(x, x[-1] - x) / tail, 0, 1)
drop = np.concatenate(([0], np.cumsum((field[1:] + field[:-1]) / 2 * np.diff(x))))
assert abs(drop[-1] - (Eg + W)) < 1e-3
E_mid = W * (np.arange(60) + 0.5) / 60
e_local = -(W - E_mid[:, None] + Eg / 2) + drop
kappa = np.sqrt(np.clip(Eg**2 / 4 - e_local**2, 0, None)) / hv
S_tail = 2 * np.sum(kappa, axis=1) * (x[1] - x[0])
tail_factor = np.mean(np.exp(S0 - S_tail))
m_hole = 1.0
m_r_heavy = mass * m_hole / (mass + m_hole)
heavy_factor = np.exp(-S0 * (np.sqrt(m_r_heavy / (mass / 2)) - 1))
gap_shift = 0.1
gap_factor = np.exp(S0 * (1 - ((Eg - gap_shift) / Eg)**1.5))

print(f"Gap Eg = {Eg:.2f} eV")
print(f"Band-edge mass m = {mass:.2f} m0, reduced mass = {mass/2:.2f} m0")
print(f"Field F = {F*10:.2f} MV/cm")
print(f"Band overlap W = {W:.2f} eV, temperature = {temp:.0f} K")
print(f"Fermi level above n-side Ec = {fermi_n:.2f} eV")
print(f"Fermi level above p-side Ev = {fermi_p:.2f} eV")
print(f"Reverse bias = {W + fermi_p - fermi_n:.2f} V")
print(f"Field-region length = {length:.2f} nm")
print(f"Forbidden path Eg/qF = {Eg/F:.2f} nm")
print(f"hbar*v = {hv:.4f} eV nm")
print(f"Barrier exponent = {S0:.3f}")
print(f"T0 = {T0:.3e}")
print(f"Transverse energy Ebar = {Ebar*1e3:.2f} meV")
print(f"Overlap integral D at 300 K = {D:.4f} eV")
print(f"D with all states available = {D_full:.4f} eV")
print(f"W - 2 Ebar = {W - 2*Ebar:.4f} eV")
print(f"Prefactor q m/(2 pi^2 hbar^3) = {J_unit:.4e} A/cm2/eV2")
print(f"Generation rate G, formula = {G_formula:.4e} cm^-3 s^-1")
print(f"Generation rate G, momentum sum = {G_sum:.4e} cm^-3 s^-1")
print(f"Current density J = {J:.4e} A/cm2 = {J*1e4:.4e} A/m2")
print(f"Spin-resolved k-space test: field = {F_strong*10:.0f} MV/cm")
print(f"  probability evolved = {P_evolved:.5f}, formula = {P_formula:.5f}")
print("Long-ramp T / formula at eps = 0, 1, 2 Ebar: "
      + ", ".join(f"{r:.4f}" for r in T_ratio))
print(f"First-order/exact, exponent 50 pi = {r_50:.4f}")
print(f"First-order/exact, exponent 400 pi = {r_400:.4f}")
print(f"First-order/exact, extrapolated = {r_limit:.4f}")
print(f"pi^2/9 = {np.pi**2/9:.4f}")
print(f"First-order/exact at the example's exponent = {r_example:.4f}")
print(f"Scattering J / formula J, W = 10 eV: {ratio_wide:.4f}")
print(f"Scattering J / formula J, example: {ratio_example:.4f}")
print(f"Same layer, W = {W2:.2f} eV: field = {F2*10:.3f} MV/cm")
print(f"  barrier exponent = {barrier_exponent(F2):.3f}")
print(f"  J = {J2:.4e} A/cm2")
print(f"  rise of J = {J2/J:.2f} times")
print(f"  rise of T0 = {np.exp(S0 - barrier_exponent(F2)):.2f} times")
print(f"  rise of Ebar = {transverse_energy(F2)/Ebar:.3f} times")
print(f"  rise of D = {overlap_integral(W2, F2)/D:.3f} times")
print(f"Contact doping = {doping*1e21:.1e} cm^-3, permittivity = {eps_r:.1f}")
print(f"Depletion tail in each contact = {tail:.2f} nm")
print(f"Tail effect on mean transmission (k_perp=0) = {tail_factor:.3f} times")
print(f"Hole mass {m_hole:.1f} m0: reduced mass = {m_r_heavy:.4f} m0")
print(f"  effect on T0 = {heavy_factor:.2e} times")
print(f"Gap lower by {gap_shift:.2f} eV: effect on T0 = {gap_factor:.2f} times")
print(f"Largest energy gained after tunnelling = {W:.2f} eV, gap = {Eg:.2f} eV")
assert W < Eg                               # tunnelled carriers cannot ionize
print("OK")
```

Output:

```
Gap Eg = 3.40 eV
Band-edge mass m = 0.20 m0, reduced mass = 0.10 m0
Field F = 5.00 MV/cm
Band overlap W = 1.00 eV, temperature = 300 K
Fermi level above n-side Ec = 0.10 eV
Fermi level above p-side Ev = 0.10 eV
Reverse bias = 1.00 V
Field-region length = 8.80 nm
Forbidden path Eg/qF = 6.80 nm
hbar*v = 0.8048 eV nm
Barrier exponent = 22.563
T0 = 1.589e-10
Transverse energy Ebar = 37.67 meV
Overlap integral D at 300 K = 0.8576 eV
D with all states available = 0.9262 eV
W - 2 Ebar = 0.9247 eV
Prefactor q m/(2 pi^2 hbar^3) = 3.2366e+09 A/cm2/eV2
Generation rate G, formula = 6.0465e+23 cm^-3 s^-1
Generation rate G, momentum sum = 6.0465e+23 cm^-3 s^-1
Current density J = 1.6617e-02 A/cm2 = 1.6617e+02 A/m2
Spin-resolved k-space test: field = 40 MV/cm
  probability evolved = 0.03733, formula = 0.03733
Long-ramp T / formula at eps = 0, 1, 2 Ebar: 1.0005, 0.9999, 0.9994
First-order/exact, exponent 50 pi = 1.1200
First-order/exact, exponent 400 pi = 1.1025
First-order/exact, extrapolated = 1.0967
pi^2/9 = 1.0966
First-order/exact at the example's exponent = 1.1779
Scattering J / formula J, W = 10 eV: 1.0166
Scattering J / formula J, example: 1.1771
Same layer, W = 2.00 eV: field = 6.136 MV/cm
  barrier exponent = 18.384
  J = 2.8653e+00 A/cm2
  rise of J = 172.44 times
  rise of T0 = 65.25 times
  rise of Ebar = 1.227 times
  rise of D = 2.153 times
Contact doping = 1.0e+20 cm^-3, permittivity = 9.0
Depletion tail in each contact = 2.49 nm
Tail effect on mean transmission (k_perp=0) = 0.736 times
Hole mass 1.0 m0: reduced mass = 0.1667 m0
  effect on T0 = 1.41e-03 times
Gap lower by 0.10 eV: effect on T0 = 2.69 times
Largest energy gained after tunnelling = 1.00 eV, gap = 3.40 eV
OK
```
